# Why Transitivity Closure Does Not Validate Bulk Valence-Edge Positions

**Q:** I have valence-band offsets for all three junctions between materials A, B and C, obtained by the core-level method. They are $0.499$, $0.664$ and $-1.163$ eV for AB, BC and CA, and they sum to zero. Each offset depends on where I placed the valence edges in the bulk spectra. If I had placed an edge badly, the sum would surely have shown it. So I take the bulk edge positions as validated.

**A:** Let us write down what went into each number. I take electron energies as increasing upwards. For material $i$, $E_{v,i}$ is the valence edge and $E_{c,i}$ the energy of one chosen core level. What did you measure on the bulk samples?

**Q:** The separation between the two,

$$S_i=(E_{v,i}-E_{c,i})_{\rm bulk}>0 .$$

In photoemission it is the core binding energy minus the edge binding energy, so the Fermi reference drops out. At each junction I then measured the core-level difference

$$D_{ij}=(E_{c,i}-E_{c,j})_{\rm junction}.$$

**A:** There too the reference drops out. With binding energies $b=E_F-E$ taken from the Fermi level of that junction,

$$D_{ij}=(E_F-b_i)-(E_F-b_j)=b_j-b_i .$$

The method assumes that each core level keeps its bulk distance from its own valence edge, so that at the junction $E_{v,i}=E_{c,i}+S_i$. The offset is then

$$V_{ij}=E_{v,i}-E_{v,j}=(E_{c,i}+S_i)-(E_{c,j}+S_j)=S_i-S_j+D_{ij}.$$

Did you use one value of $S_B$ for both junctions containing B?

**Q:** Yes, one value per material: $29.699$, $19.200$ and $73.036$ eV for A, B and C. The core differences were $-10.000$, $54.500$ and $-44.500$ eV.

**A:** Now add the three offsets without inserting numbers:

$$\begin{aligned}
V_{AB}+V_{BC}+V_{CA}
&=(S_A-S_B+D_{AB})+(S_B-S_C+D_{BC})+(S_C-S_A+D_{CA})\\
&=D_{AB}+D_{BC}+D_{CA}.
\end{aligned}$$

Each separation enters once with a plus sign, where its material is named first, and once with a minus sign, where it is named second. Your closure is $-10.000+54.500-44.500=0$. You could replace $S_B$ by any other number and still get zero.

**Q:** The algebra is plain, but it may be harmless. Perhaps any edge error large enough to matter would also spoil the offsets visibly.

**A:** Follow the errors. Let the separations used be too large by $s_i$ and the core differences by $d_{ij}$. Subtracting the true offset from the reported one gives

$$\delta V_{ij}=s_i-s_j+d_{ij}.$$

If $T$ is the sum of the true core differences, the reported closure is

$$C=T+d_{AB}+d_{BC}+d_{CA}.$$

The $s_i$ enter the offsets and are absent from $C$.

Your numbers come from synthetic spectra, so we can look up the truth. The true separations are $29.500$, $19.000$ and $73.000$ eV, and your errors are $s_A=0.199$, $s_B=0.200$ and $s_C=0.036$ eV. The spectra are sampled in steps of 10 meV; a finer step shifts the edge readings and the AB offset by up to about 5 meV, so the last digit belongs to this sampling. For the BC junction,

$$V_{BC}=19.200-73.036+54.500=0.664\ \text{eV},$$

whereas the true offset is $0.500$ eV. The error is $0.200-0.036=0.164$ eV, about a third of the true offset. The CA offset is wrong by $-0.163$ eV. Yet the closure computed from the fitted spectra vanishes to within $0.001$ meV.

**Q:** The AB offset is $0.499$ eV against a true value of $0.500$ eV. Had I known only that, I would have concluded that the edges of A and B were right.

**A:** That conclusion would have been wrong. Both were misplaced by about $0.2$ eV, and the errors happened to be nearly equal for these model bands. If all $s_i$ share a common value $s$, then $s_i-s_j=0$ and every offset is unaffected. Every edge is still misplaced relative to its core level. A correct offset therefore does not validate two edge positions either.

**Q:** How did I misplace them? I drew a straight line through the leading edge of each valence spectrum, between 30% and 70% of the peak, and took its crossing with zero. Was the broadening to blame?

**A:** Not mainly. The model density of states at depth $\varepsilon$ below the edge is

$$g(\varepsilon)\propto\sqrt{\varepsilon}\,(\varepsilon+a)\,e^{-\varepsilon/w},$$

with $w=1.5$ eV and $a=2.0$, $0.5$ and $0.05$ eV for A, B and C. The spectra were broadened by a Gaussian of standard deviation $0.20$ eV. When that is reduced to $0.02$ eV, with the line-drawing rule unchanged, the errors are $0.203$, $0.220$ and $0.026$ eV. With finer sampling the value for A rises by about 6 meV, to $0.209$ eV. The large errors of A and B remain, and the small one of C falls by only $0.010$ eV. Broadening still has an effect: the error of A is about $0.17$ eV at $0.10$ eV and about $0.28$ eV at $0.30$ eV, so at poorer resolution it adds substantially to the bias.

The reason is simplest for a leading edge that bends like a square root. A straight line fitted to a concave curve over an interval lies above that curve outside the interval. At the true edge the curve is zero, so the line is still positive there and reaches zero at a higher electron energy. The edge is read too high and $S$ comes out too large. This applies to A and B, whose model $g$ is concave from the edge through the fitted range. For C, $g$ is convex between about $0.02$ and $0.38$ eV, just below the fitted range, so the argument does not carry over directly, and the error is much smaller. How large the error is depends on the shape of the band, which is why one rule gives different errors for different materials.

**Q:** Then closure at least validates my three interface measurements.

**A:** It tests their sum. Suppose the interface errors have the form $d_{ij}=u_i-u_j$. Then

$$\sum d_{ij}=(u_A-u_B)+(u_B-u_C)+(u_C-u_A)=0 .$$

This pattern has a physical origin: a core level of material $i$ displaced by $u_i$ at both of its junctions but not in the bulk sample, for instance by a changed chemical environment.

Take $u_C=-0.200$ eV, so that the core level of C lies deeper at both junctions. Then $D_{BC}=E_{c,B}-E_{c,C}$ rises by $0.200$ eV and $D_{CA}$ falls by $0.200$ eV. The BC and CA offsets change by the same amounts, and the closure stays at zero.

**Q:** How much can hide in this way altogether?

**A:** There are six inputs, three separations and three core differences. Closure is one nontrivial linear condition on them, so five independent combinations of input changes leave it untouched. Some of these leave the offsets unchanged as well, such as a common $s$. Seen from the offsets, there are three numbers, and closure fixes their sum. Offset errors can therefore vary in two independent ways without being noticed.

**Q:** What if I measure the bulk separation afresh for each junction? Then nothing is shared and nothing cancels.

**A:** Write $S_i^{(ij)}$ for the value used at junction $ij$. The sum becomes

$$C=\sum D_{ij}+\left[S_A^{(AB)}-S_A^{(CA)}\right]+\left[S_B^{(BC)}-S_B^{(AB)}\right]+\left[S_C^{(CA)}-S_C^{(BC)}\right].$$

Only differences between two readings for the same material appear. If both readings carry the same bias, the bias still cancels. You would be testing repeatability, not accuracy.

As an example, reread B with a line between 10% and 30% of the peak and use the result at BC alone. The separation becomes $19.150$ eV, and the closure becomes $19.150-19.200=-0.050$ eV. That reveals an inconsistency, but neither reading is right: one is $0.200$ eV too large and the other $0.150$ eV. The change between the two readings also understates the error of each.

**Q:** And if I use a different core level of B at the second junction?

**A:** Call the two levels 1 and 2. Replacing level 1 by level 2 at BC replaces both $S_B$ and $D_{BC}$ there. If both separations rely on the same edge reading $E_v^{\rm read}$, the change in closure is

$$\begin{aligned}
\Delta C&=\left(E_v^{\rm read}-E_{c2}\right)_{\rm bulk}-\left(E_v^{\rm read}-E_{c1}\right)_{\rm bulk}+\left(E_{c2}-E_{c1}\right)_{\rm junction}\\
&=\left(E_{c1}-E_{c2}\right)_{\rm bulk}-\left(E_{c1}-E_{c2}\right)_{\rm junction}.
\end{aligned}$$

The edge reading has gone again. You learn whether the spacing of the two core levels is the same at the junction as in the bulk, which is useful but a different question. With a second level whose true separation is $41.000$ eV, the synthetic spectra again close to within $0.001$ meV, with the edge of B still misplaced.

**Q:** Is there anything that closure does catch?

**A:** Yes: interface errors that do not cancel around the cycle. Band bending at one junction is an example. Let a film of thickness $t$ lie on a thick substrate, and let the electron energy rise with constant slope $F$ from the substrate towards the surface. Photoelectrons leave along the surface normal and are attenuated as $e^{-x/\lambda}$ from depth $x$. The mean emission depth within the film is

$$\langle x\rangle=\frac{\int_0^t x\,e^{-x/\lambda}\,dx}{\int_0^t e^{-x/\lambda}\,dx}
=\frac{\lambda^2\left(1-e^{-t/\lambda}\right)-\lambda t\,e^{-t/\lambda}}{\lambda\left(1-e^{-t/\lambda}\right)}
=\lambda-\frac{t}{e^{t/\lambda}-1}.$$

The film signal comes on average from a height $t-\langle x\rangle$ above the interface, so its core energy is raised by $F(t-\langle x\rangle)$. The substrate signal comes on average from $\lambda$ below the interface, so its core energy is lowered by $F\lambda$. Since $D$ is film minus substrate,

$$d=F\left(t-\langle x\rangle\right)+F\lambda .$$

For $t\ll\lambda$, $\langle x\rangle\to t/2$ and the film contributes little. For $t\gg\lambda$, $\langle x\rangle\to\lambda$ and $d\to Ft$.

With $t=\lambda=2$ nm, $\langle x\rangle=0.836$ nm. A field of $0.2$ MV/cm is a slope of $20$ meV/nm, so the terms are $20\times1.164=23.3$ meV and $20\times2=40.0$ meV, together $63.3$ meV. With this field at BC alone, the fitted spectra give a closure of $63.0$ meV. The small difference arises because the centre of a Gaussian fitted to a slightly skewed line is not its mean.

**Q:** So a nonzero closure means that some measurement is wrong?

**A:** Not necessarily. The true sum $T$ vanishes if each material's valence edge has a fixed place on one common energy scale, for then $V_{ij}=e_i-e_j$ and the $e_i$ cancel. A dipole peculiar to one junction breaks that condition. Add a dipole that raises A relative to B by $0.150$ eV at AB alone. The true offsets become $0.650$, $0.500$ and $-1.000$ eV, and their sum is $0.150$ eV. A faultless measurement would report exactly this failure to close.

**Q:** My uncertainty budget seemed to support my view. Say the random errors are $\sigma_S=0.05$ eV for each separation and $\sigma_D=0.02$ eV for each core difference. Adding the offset variances gives a closure uncertainty of $0.127$ eV, and my result is far inside it.

**A:** That sum treats the offsets as independent, but they share separations. For independent input errors, each offset has variance $2\sigma_S^2+\sigma_D^2$. Each pair of offsets shares one separation with opposite signs, which gives a covariance of $-\sigma_S^2$. With three variances and three pairs,

$$\mathrm{Var}(C)=3\left(2\sigma_S^2+\sigma_D^2\right)+2\cdot3\left(-\sigma_S^2\right)=3\sigma_D^2 .$$

The standard deviation is $\sqrt3\times0.02=0.035$ eV. This is the scale against which your closure should be judged, and it says nothing about the edges.

**Q:** Could I still use closure to improve the result, by forcing the offsets to sum to zero?

**A:** If you have grounds for $T=0$, yes, but the edges will not move. Minimize

$$\sum_i\frac{(S_i-\hat S_i)^2}{\sigma_S^2}+\sum_{ij}\frac{(D_{ij}-\hat D_{ij})^2}{\sigma_D^2}+2\mu\sum_{ij}D_{ij},$$

where hats mark measured values and $\mu$ is a Lagrange multiplier. The derivative with respect to $S_i$ gives $S_i=\hat S_i$, because the constraint does not contain $S_i$. The derivative with respect to $D_{ij}$ gives $D_{ij}=\hat D_{ij}-\mu\sigma_D^2$. Summing over the three junctions and requiring zero gives $\mu\sigma_D^2=C/3$, so

$$D_{ij}=\hat D_{ij}-\frac C3 .$$

The adjusted $D_{AB}$ contains its own error with weight $2/3$ and each of the other two with weight $-1/3$. Its variance is $(4/9+1/9+1/9)\sigma_D^2=\tfrac23\sigma_D^2$, and the offset variance becomes $2\sigma_S^2+\tfrac23\sigma_D^2$. In a simulation with 200,000 random sets of errors, the standard deviation of an offset falls from $0.0736$ to $0.0726$ eV. The gain is slight because the separations dominate, and a systematic edge error is not reduced at all.

**Q:** How near is all this to real junctions?

**A:** The core depths and offsets are rough values in the regime of Ge, GaAs and AlAs for A, B and C. The band shapes are invented, so the edge errors are not predictions for those solids. For the example's parameters, rough estimates of several neglected effects are small: $7.5$ meV for a strain of 0.15% with a deformation potential of 5 eV, $4$ meV for a 10 K temperature mismatch, about $1$ to $4$ meV for field curvature, depending on whether the stated field is reached at the interface or at the surface, and under $2$ meV for unequal attenuation of the two core signals at a photon energy of 1487 eV. At photon energies of a few hundred eV the last effect is only slightly larger, roughly $2$ meV in this field, because the attenuation lengths themselves become shorter. The single slope also ignores the step in permittivity: for GaAs on AlAs (about 12.9 and 10.1) without interface charge, $d$ changes by about $-5$ meV if the stated field is that in the substrate and $+11$ meV if it is that in the film. The field is half a rough breakdown field for GaAs. If it belongs to a uniformly doped depletion layer with a band bending of $0.5$ eV and a relative permittivity of 12, it implies a doping near $2.7\times10^{17}$ cm$^{-3}$. Real junctions can break the assumptions of flat bands and unchanged core environments; in the cases above this moved an offset by $63$ and $200$ meV. Spin-orbit doublets also need care: using the centroid in one spectrum and the stronger component in another could cost roughly $0.24$ eV for a 3d level split by 0.6 eV.

**Q:** Could I avoid the bulk separations by reading the valence edge directly from the thin film?

**A:** Not as a bulk edge. If the film's valence edge lies above that of the substrate, as at AB and BC, confinement moves it in a 2 nm film. For hard walls the shift is $\hbar^2\pi^2/(2mt^2)$, which is $0.235$ eV for a hole mass of $0.4\,m_e$, and $0.313$ to $0.134$ eV for masses from $0.3$ to $0.7\,m_e$. A lighter hole is shifted more; the heavy hole of Ge along [001] has only about $0.2\,m_e$. Hard walls overstate the shift: with a barrier of $0.5$ eV on the substrate side and a hard wall at the surface, it is about $0.155$ eV for $0.4\,m_e$ in both film and barrier. At CA the film's edge lies 1 eV below that of the substrate, so the highest valence states belong to the substrate and the film's own edge is hidden beneath them.

**Q:** Then what would test my edges?

**A:** Information that does not pass through the same $S_i$. Suppose another method gives the offset of the same BC junction as $W_{BC}$, with error $w$. Then

$$V_{BC}-W_{BC}=s_B-s_C+d_{BC}-w .$$

The edge errors now appear. With an error-free $W_{BC}$ and no interface error, you would have found the discrepancy of $0.164$ eV. The same comparison at AB would have shown $-0.001$ eV (about $-0.005$ eV with finer sampling) and missed two errors of $0.2$ eV, because an offset tests only the difference of edge errors. To test the position of a single edge, you need either such an offset to a partner whose own edge is already verified, or an independent determination of the material's own core-to-edge separation, one that does not repeat the bias of the straight line.

**Q:** So I should report the closure as a check on the sum of the interface core-level differences, and give the edge positions an uncertainty of their own.

**A:** Yes, and state that the same separations were used at both junctions of each material. Without that statement, a reader cannot tell what the zero has tested. Most of the values behind our cases are collected in the numerical output below.

## Values computed for the example and the checks

```
Order: materials A,B,C; junctions AB,BC,CA
True edges: 0.000, -0.500, -1.000 eV
True S: 29.500, 19.000, 73.000 eV
DOS offset parameters: 2.000, 0.500, 0.050 eV
DOS decay energy: 1.500 eV
Valence, core Gaussian sigma: 0.200, 0.350 eV
Attenuation length, film thickness: 2.000, 2.000 nm
Read S (30-70% line): 29.699, 19.200, 73.036 eV
Errors in S: 0.199, 0.200, 0.036 eV
Errors in S, sigma 0.02 eV: 0.203, 0.220, 0.026 eV
Interface D: -10.000, 54.500, -44.500 eV
True offsets: 0.500, 0.500, -1.000 eV
Reported offsets: 0.499, 0.664, -1.163 eV
Offset errors: -0.001, 0.164, -0.163 eV
Ideal closure magnitude: 0.000 meV
Field at BC: 0.200 MV/cm
Mean film emission depth: 0.836 nm
Film, substrate field terms: 23.3, 40.0 meV
Field closure: spectra, formula: 63.0, 63.3 meV
AB dipole, resulting closure: 0.150, 0.150 eV
C core shift at junctions: -0.200 eV
Offset changes from C shift: 0.000, 0.200, -0.200 eV
Closure magnitude with C shift: 0.000 meV
B separation, 10-30% line: 19.150 eV
Closure with mixed B readings: -0.050 eV
Second B core: true S: 41.000 eV
Second-core closure magnitude: 0.000 meV
Hidden input dimensions: 5 (count)
Hidden offset dimensions: 2 (count)
Input sigma_S, sigma_D: 0.050, 0.020 eV
Closure SD: sampled, formula: 0.0346, 0.0346 eV
Closure SD if offsets called independent: 0.1273 eV
Offset SD: raw, closure-adjusted: 0.0736, 0.0726 eV
Adjusted offset SD formula: 0.0726 eV
Rough band bending: 0.500 eV
Depletion width: 50.0 nm
Neglected field curvature: 1.6 meV
Unequal attenuation effect: 1.5 meV
Rough strain effect (0.15%, 5 eV): 7.5 meV
Rough 10 K mismatch effect: 4.0 meV
Rough 3d doublet-convention error: 0.24 eV
Film confinement, mass 0.4 m_e: 0.235 eV
Confinement, masses 0.3 and 0.7 m_e: 0.313, 0.134 eV
Valence tunnelling length, 0.5 eV barrier: 0.436 nm
Doping from field and bending: 2.65e+17 cm^-3
Valence density of states, 300 K: 6.35e+18 cm^-3
Field / rough GaAs breakdown field: 0.500 (ratio)
```
